# When linear mixing of a self-consistent density converges: a numerical check

```python
"""Linear mixing of a self-consistent density.

Result under test: with n_new = n + alpha*(F(n) - n), a small error obeys
e_new = (1 - alpha*eps) e, eps = 1 - chi0 K. If its total charge is exactly
zero, it shrinks geometrically if and only if all eigenvalues lambda of eps
(on such errors) are positive and 0 < alpha < 2/lambda_max. An error in the
total charge, even from round-off, is multiplied by 1 - alpha at each step,
so in practice alpha < 2 is needed as well. This matters when all lambda < 1,
because 2/lambda_max then exceeds 2.

Symbols: n site occupations, F(n) output occupations, chi0 response of
independent electrons, K interaction matrix (hartree), t hopping (hartree),
g on-site interaction of a two-site model, d its charge displacement.
Energies are in hartree, lengths in bohr.
"""
import numpy as np
from scipy.linalg import eigh, null_space

rng = np.random.default_rng(7)


def density_out(n, h, K):
    """Occupations from the lowest half of the levels, two electrons each."""
    levels, orbitals = eigh(h + np.diag(K @ (n - 1.0)))
    return 2.0 * np.sum(orbitals[:, :len(n) // 2] ** 2, axis=1)


def numerical_jacobian(n, h, K, step=1e-5):
    columns = []
    for unit in np.eye(len(n)):
        plus = density_out(n + step * unit, h, K)
        minus = density_out(n - step * unit, h, K)
        columns.append((plus - minus) / (2 * step))
    return np.array(columns).T


def response(n, h, K):
    """Sum-over-states chi0 and the gap at the density n."""
    levels, orbitals = eigh(h + np.diag(K @ (n - 1.0)))
    half = len(n) // 2
    chi0 = np.zeros((len(n), len(n)))
    for a in range(half):
        for b in range(half, len(n)):
            product = orbitals[:, a] * orbitals[:, b]
            chi0 += 4 * np.outer(product, product) / (levels[a] - levels[b])
    return chi0, levels[half] - levels[half - 1]


def measured_factor(n_fixed, h, K, alpha, error, first, last):
    """Mean error factor per step of the full nonlinear iteration."""
    n = n_fixed + error
    sizes = [np.linalg.norm(error)]
    for _ in range(last):
        n = n + alpha * (density_out(n, h, K) - n)
        sizes.append(np.linalg.norm(n - n_fixed))
    return (sizes[last] / sizes[first]) ** (1.0 / (last - first))


# ---------------- two sites, two electrons ----------------
t = 0.1
h_two = np.array([[0.0, -t], [-t, 0.0]])


def two_site_output(d, g):
    n = np.array([1.0 + d, 1.0 - d])
    return density_out(n, h_two, g * np.eye(2))[0] - 1.0


def two_site_run(d, g, alpha, steps):
    path = [d]
    for _ in range(steps):
        d = d + alpha * (two_site_output(d, g) - d)
        path.append(d)
    return np.array(path)


def two_site_eps(d, g, step=1e-5):
    slope = two_site_output(d + step, g) - two_site_output(d - step, g)
    return 1.0 - slope / (2 * step)


for g in (0.3, 0.1, -0.05, -0.15):
    assert abs(two_site_eps(0.0, g) - (1 + g / t)) < 1e-6
    for d in (0.02, 0.3, 0.8):
        closed = -g * d / np.sqrt(g**2 * d**2 + t**2)
        assert abs(two_site_output(d, g) - closed) < 1e-12

g_rep = 0.3
eps_rep = two_site_eps(0.0, g_rep)
limit_rep = 2 / eps_rep
below = two_site_run(0.01, g_rep, 0.4, 40)
above = two_site_run(0.01, g_rep, 0.6, 400)
factor_below = below[21] / below[20]
start_above = two_site_run(1e-6, g_rep, 0.6, 5)
factor_above = start_above[5] / start_above[4]
assert abs(factor_below - (1 - 0.4 * (1 + g_rep / t))) < 1e-5
assert abs(factor_above - (1 - 0.6 * (1 + g_rep / t))) < 1e-5
assert abs(below[-1]) < 1e-9
cycle = np.sqrt((0.6 * g_rep / (2 - 0.6)) ** 2 - t**2) / g_rep
assert abs(abs(above[-1]) - cycle) < 1e-9
assert above[-1] * above[-2] < 0

g_att = -0.15
eps_att = two_site_eps(0.0, g_att)
for alpha in (0.01, 0.1, 0.5, 1.0):
    path = two_site_run(1e-6, g_att, alpha, 5)
    assert abs(path[5] / path[4] - (1 - alpha * (1 + g_att / t))) < 1e-5
separated = two_site_run(1e-6, g_att, 0.5, 400)[-1]
eps_separated = two_site_eps(separated, g_att)
assert abs(separated - np.sqrt(1 - t**2 / g_att**2)) < 1e-9
assert abs(eps_separated - (1 - t**2 / g_att**2)) < 1e-6

# Both edges of the allowed range: convergence without a geometric rate.
edge_steps = 1000
edge_low = two_site_run(0.5, -t, 1.0, edge_steps)
edge_high = two_site_run(0.5, t, 1.0, edge_steps)
edge_law = 0.5 / np.sqrt(1 + np.arange(edge_steps + 1) * 0.25)
assert np.max(np.abs(edge_low - edge_law)) < 1e-10
assert np.max(np.abs(np.abs(edge_high) - edge_law)) < 1e-10

# ---------------- chain of eight sites ----------------
sites, spacing, softening = 8, 4.0, 2.0
positions = spacing * np.arange(sites)
distance = positions[:, None] - positions[None, :]
K = 1 / np.sqrt(distance**2 + softening**2)
hopping = -t * (np.eye(sites, k=1) + np.eye(sites, k=-1))
site_energy = np.zeros(sites)
site_energy[0], site_energy[3] = -0.10, 0.05
h = hopping + np.diag(site_energy)

n_fixed = np.ones(sites)
for _ in range(30):
    residual = density_out(n_fixed, h, K) - n_fixed
    slope = np.eye(sites) - numerical_jacobian(n_fixed, h, K)
    n_fixed = n_fixed + np.linalg.solve(slope, residual)
assert np.max(np.abs(density_out(n_fixed, h, K) - n_fixed)) < 1e-12

chi0, gap = response(n_fixed, h, K)
jacobian = numerical_jacobian(n_fixed, h, K)
jacobian_difference = np.max(np.abs(jacobian - chi0 @ K))
assert gap > 0.01
assert jacobian_difference < 1e-6
assert np.max(np.abs(jacobian.sum(axis=0))) < 1e-8

neutral = null_space(np.ones((1, sites)))
eps = np.eye(sites) - chi0 @ K


def neutral_modes(matrix):
    values, vectors = np.linalg.eig(neutral.T @ matrix @ neutral)
    assert np.max(np.abs(values.imag)) < 1e-7
    order = np.argsort(values.real)
    return values.real[order], (neutral @ vectors.real)[:, order]


lam, modes = neutral_modes(eps)
assert np.min(np.linalg.eigvalsh(K)) > 0 and lam[0] >= 1 - 1e-10
for _ in range(20):  # real spectrum also for indefinite symmetric K
    trial = rng.normal(size=(sites, sites))
    neutral_modes(np.eye(sites) - chi0 @ (trial + trial.T))

# One full step against the propagator: the remainder must be quadratic.
direction = neutral @ rng.normal(size=sites - 1)
direction /= np.linalg.norm(direction)
remainders = []
for size in (2e-4, 1e-4):
    e0 = size * direction
    n = n_fixed + e0
    e1 = n + 0.3 * (density_out(n, h, K) - n) - n_fixed
    remainders.append(np.linalg.norm(e1 - (e0 - 0.3 * eps @ e0)))
remainder_ratio = remainders[0] / remainders[1]
assert abs(remainder_ratio - 4) < 0.2

limit = 2 / lam[-1]
best = 2 / (lam[0] + lam[-1])
kappa = lam[-1] / lam[0]
rows = []
pair = modes[:, 0] + modes[:, -1]
cases = (("0.95 of limit", 0.95 * limit, 1e-5 * direction, 60, 80),
         ("1.05 of limit", 1.05 * limit, 1e-8 * direction, 60, 80),
         ("best alpha", best, 1e-5 * pair, 10, 20))
for name, alpha, error, first, last in cases:
    predicted = np.max(np.abs(1 - alpha * lam))
    found = measured_factor(n_fixed, h, K, alpha, error, first, last)
    assert abs(found - predicted) < 2e-3
    rows.append((name, alpha, predicted, found))
assert rows[0][3] < 1 < rows[1][3]
assert abs(rows[2][3] - (kappa - 1) / (kappa + 1)) < 2e-3
scan = np.linspace(0.01, 1.2, 2000) * limit
scan_factors = np.max(np.abs(1 - np.outer(scan, lam)), axis=1)
assert abs(scan[np.argmin(scan_factors)] - best) < 2e-3 * limit

# Attractive chain: the uniform density is a fixed point but not stable.
uniform = np.ones(sites)
assert np.max(np.abs(density_out(uniform, hopping, -K) - uniform)) < 1e-12
chi_uniform, gap_uniform = response(uniform, hopping, -K)
lam_att, modes_att = neutral_modes(np.eye(sites) + chi_uniform @ K)
assert lam_att[0] < 0 < lam_att[-1]
growth = []
for alpha in (0.01, 0.1, 0.3):
    found = measured_factor(uniform, hopping, -K, alpha,
                            1e-8 * modes_att[:, 0], 2, 8)
    predicted = 1 - alpha * lam_att[0]
    assert found > 1 and abs(found - predicted) < 2e-3
    growth.append((alpha, predicted, found))

# ---------------- printed numbers ----------------
print(f"Two sites: hopping t = {t:.2f} hartree")
print(f"repulsive g = {g_rep:.2f} hartree: eps = {eps_rep:.4f}")
print(f"  limit of alpha = {limit_rep:.4f}")
print(f"  alpha 0.4: measured error factor = {factor_below:.4f}")
print("  alpha 0.4: d =", " ".join(f"{x:.6f}" for x in below[:5]))
print(f"  alpha 0.6: measured error factor = {factor_above:.4f}")
print("  alpha 0.6: d =", " ".join(f"{x:.6f}" for x in above[:5]))
print(f"  alpha 0.6: final two-cycle |d| = {abs(above[-1]):.6f}")
print(f"attractive g = {g_att:.2f} hartree: eps at d=0 = {eps_att:.4f}")
print(f"  alpha 0.5 from d=1e-6 ends at d = {separated:.6f}")
print(f"  eps at that solution = {eps_separated:.4f}")
print("Edges, alpha = 1, start d = 0.5, |d| after 10, 100, 1000 steps:")
for name, path in (("g = -t", edge_low), ("g = +t", edge_high)):
    print(f"  {name}:", " ".join(f"{abs(path[k]):.6f}"
                                 for k in (10, 100, 1000)))
print(f"Chain: {sites} sites, {sites} electrons, t = {t:.2f} hartree")
print(f"spacing = {spacing:.1f} bohr, softening = {softening:.1f} bohr")
print("site energies (hartree):", " ".join(f"{x:.2f}" for x in site_energy))
print(f"K on site = {K[0, 0]:.4f}, neighbours = {K[0, 1]:.4f} hartree")
print("fixed-point occupations:", " ".join(f"{x:.4f}" for x in n_fixed))
print(f"gap at fixed point = {gap:.5f} hartree")
print(f"largest |F' - chi0 K| element = {jacobian_difference:.1e}")
print("eigenvalues of eps:", " ".join(f"{x:.4f}" for x in lam))
print(f"limit 2/lambda_max = {limit:.5f}")
print(f"condition number kappa = {kappa:.4f}")
print(f"remainder ratio on halving the error = {remainder_ratio:.3f}")
print("case, alpha, predicted factor, measured factor:")
for name, alpha, predicted, found in rows:
    print(f"  {name}: {alpha:.5f} {predicted:.5f} {found:.5f}")
for name, alpha, predicted, found in (rows[0], rows[2]):
    print(f"steps per factor 10, {name}: {-np.log(10)/np.log(found):.2f}")
print("Attractive chain (K reversed, site energies zero), uniform density")
print(f"gap = {gap_uniform:.5f} hartree")
print("eigenvalues of eps:", " ".join(f"{x:.4f}" for x in lam_att))
print("alpha, predicted growth, measured growth:")
for alpha, predicted, found in growth:
    print(f"  {alpha:.2f} {predicted:.5f} {found:.5f}")
print("finished without a failed check")
```

Output:

```
Two sites: hopping t = 0.10 hartree
repulsive g = 0.30 hartree: eps = 4.0000
  limit of alpha = 0.5000
  alpha 0.4: measured error factor = -0.6000
  alpha 0.4: d = 0.010000 -0.005995 0.003596 -0.002157 0.001294
  alpha 0.6: measured error factor = -1.4000
  alpha 0.6: d = 0.010000 -0.013992 0.019567 -0.027333 0.038101
  alpha 0.6: final two-cycle |d| = 0.269374
attractive g = -0.15 hartree: eps at d=0 = -0.5000
  alpha 0.5 from d=1e-6 ends at d = 0.745356
  eps at that solution = 0.5556
Edges, alpha = 1, start d = 0.5, |d| after 10, 100, 1000 steps:
  g = -t: 0.267261 0.098058 0.031560
  g = +t: 0.267261 0.098058 0.031560
Chain: 8 sites, 8 electrons, t = 0.10 hartree
spacing = 4.0 bohr, softening = 2.0 bohr
site energies (hartree): -0.10 0.00 0.00 0.05 0.00 0.00 0.00 0.00
K on site = 0.5000, neighbours = 0.2236 hartree
fixed-point occupations: 1.1845 0.9131 1.0352 0.8907 1.0160 0.9819 0.9963 0.9824
gap at fixed point = 0.07001 hartree
largest |F' - chi0 K| element = 8.7e-10
eigenvalues of eps: 1.7617 1.8482 1.9354 2.7922 3.1829 3.8528 5.1381
limit 2/lambda_max = 0.38925
condition number kappa = 2.9165
remainder ratio on halving the error = 4.003
case, alpha, predicted factor, measured factor:
  0.95 of limit: 0.36979 0.90000 0.90000
  1.05 of limit: 0.40871 1.10000 1.10000
  best alpha: 0.28986 0.48934 0.48935
steps per factor 10, 0.95 of limit: 21.85
steps per factor 10, best alpha: 3.22
Attractive chain (K reversed, site energies zero), uniform density
gap = 0.06946 hartree
eigenvalues of eps: -3.2600 -1.9110 -1.2137 -0.8027 0.0592 0.1775 0.2508
alpha, predicted growth, measured growth:
  0.01 1.03260 1.03260
  0.10 1.32600 1.32600
  0.30 1.97799 1.97799
finished without a failed check
```
